# Current density at a sharp interconnect corner under mesh refinement: test program

```python
"""
Result under test: in an ohmic film with insulated walls, current turning a sharp
inner corner (conductor fills 270 degrees) has |j| = K r^(-1/3), so the peak on a
mesh of size h grows as h^(-1/3). For a right-angle bend with legs of width w and
mean density j0, K = j0 (4 w / (3 pi))^(1/3).
Symbols: r distance from the inner corner; z = x + i y position, corner at z = 0,
legs along +x and -y; q parameter of the conformal map, j_x - i j_y = j0 / q;
R tip radius of an inner wall rounded along a streamline, not a circular fillet. Inside the functions w = 1 and j0 = 1.
The resistor network uses only Ohm's law and charge conservation.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

LEG = 2  # leg length beyond the corner square, in line widths


def solve_network(cells, drive):
    """Finite-volume potential in the bend; returns j_x, j_y on faces and total current.

    drive 'turn': current enters the lower leg and leaves the right leg.
    drive 'symmetric': both legs feed a contact around the outer corner.
    """
    n = (1 + LEG) * cells
    x = (np.arange(n) + 0.5) / cells - 1.0
    y = (np.arange(n) + 0.5) / cells - LEG
    X, Y = np.meshgrid(x, y, indexing="ij")
    inside = ~((X > 0) & (Y < 0))
    number = -np.ones((n, n), dtype=int)
    number[inside] = np.arange(inside.sum())
    size = int(inside.sum())
    first, second = [], []
    for a, b in ((number[:-1, :], number[1:, :]), (number[:, :-1], number[:, 1:])):
        joined = (a >= 0) & (b >= 0)
        first.append(a[joined])
        second.append(b[joined])
    first, second = np.concatenate(first), np.concatenate(second)
    diagonal = np.bincount(first, minlength=size) + np.bincount(second, minlength=size)
    diagonal = diagonal.astype(float)
    source = np.zeros(size)
    right_end = number[-1, y > 0]
    lower_end = number[x < 0, 0]
    if drive == "turn":
        high, low = [lower_end], [right_end]
    else:
        high = [lower_end, right_end]
        low = [number[x < -0.5, -1], number[0, y > 0.5]]
    for group in high + low:
        diagonal[group] += 2.0  # half a cell between cell centre and contact
    for group in high:
        source[group] += 2.0    # contact held at unit potential
    every = np.arange(size)
    ones = -np.ones(first.size)
    matrix = coo_matrix(
        (np.concatenate([diagonal, ones, ones]),
         (np.concatenate([every, first, second]),
          np.concatenate([every, second, first]))), shape=(size, size)).tocsc()
    solution = spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")
    current = sum(2.0 * solution[group].sum() for group in low)
    potential = np.full((n, n), np.nan)
    potential[inside] = solution
    jx = -np.diff(potential, axis=0) * cells
    jy = -np.diff(potential, axis=1) * cells
    return jx, jy, current


def position(q):
    return 2 / np.pi * (np.arctanh(q) - np.arctan(q))


def parameter_at(z):
    """Invert the map by Newton steps while moving out from the corner."""
    q = (0.75 * np.pi * 0.05 * complex(z)) ** (1 / 3)
    for scale in np.linspace(0.05, 1.0, 20):
        for _ in range(8):
            slope = 4 / np.pi * q**2 / (1 - q**4)
            q = q - (position(q) - scale * z) / slope
    assert abs(position(q) - z) < 1e-10 and q.real > 0 and q.imag > 0
    return q


def streamline(u, v):
    """Map parameter along the streamline that leaves a fraction 2v/pi of the current behind."""
    return np.sqrt(np.tanh(u + 1j * v))


def tip_radius(v):
    step = 0.01 * v
    before, middle, after = position(streamline(np.array([-step, 0.0, step]), v))
    velocity = (after - before) / (2 * step)
    acceleration = (after - 2 * middle + before) / step**2
    return abs(velocity)**3 / abs((np.conj(velocity) * acceleration).imag)


# ---- sharp corner: network on four meshes ----
K_unit = (4 / (3 * np.pi)) ** (1 / 3)
gate = 0.25  # gate from the corner straight across the conductor, in line widths
q_gate = parameter_at(1j * gate)
gate_exact = 2 / np.pi * np.arctanh(q_gate**2).imag / gate
squares_exact = 2 * LEG + 1 - 2 * np.log(2) / np.pi

meshes = [16, 32, 64, 128]
peaks, gate_means, squares = [], [], []
for cells in meshes:
    jx, jy, current = solve_network(cells, "turn")
    jx, jy = jx / current, jy / current
    peak = max(np.nanmax(abs(jx)), np.nanmax(abs(jy)))
    corner_row = LEG * cells
    assert np.isclose(peak, jx[cells - 1, corner_row], rtol=1e-6)  # peak sits at corner
    peaks.append(peak)
    gate_cells = int(gate * cells)
    gate_means.append(jx[cells - 1, corner_row:corner_row + gate_cells].mean())
    squares.append(1 / current)

growth = np.log2(np.array(peaks[1:]) / np.array(peaks[:-1]))
assert abs(growth[-1] - 1 / 3) < 0.01
# The network has a discretization error from the corner, hence one per cent here.
assert abs(gate_means[-1] / gate_exact - 1) < 0.01
assert abs(gate_means[-1] / gate_means[-2] - 1) < 0.01
square_errors = abs(np.array(squares) - squares_exact)
assert np.all(square_errors[1:] < square_errors[:-1] / 2)
assert square_errors[-1] < 0.005

# ---- local current of the finest network against the conformal map ----
finest = meshes[-1]
worst_local = 0.0
for x_face, y_low in ((0.25, 0.0), (0.0, 0.5), (-0.25, 0.25)):
    column = int(round((x_face + 1) * finest)) - 1
    row = int(round((y_low + LEG) * finest))
    mapped = (1 / parameter_at(x_face + 1j * (y_low + 0.5 / finest))).real
    worst_local = max(worst_local, abs(jx[column, row] / mapped - 1))
assert worst_local < 0.01

# ---- amplitude K: exact map close to the corner, at several angles ----
for angle in (0.3, 1.5, 2.4):
    q_near = parameter_at(1e-4 * np.exp(1j * angle))
    assert abs(1 / abs(q_near) / (K_unit * 1e-4 ** (-1 / 3)) - 1) < 1e-3

# ---- exception: symmetric drive has no r^(-1/3) term ----
symmetric = []
for cells in (32, 64, 128):
    sx, sy, total = solve_network(cells, "symmetric")
    symmetric.append(abs(sx[cells - 1, LEG * cells]) / total)
symmetric_growth = np.log2(symmetric[-1] / symmetric[-2])
assert abs(symmetric_growth + 1 / 3) < 0.03

# ---- rounded inner wall ----
v_small = 1e-3
tip_distance = abs(position(streamline(0.0, v_small)))
radius_ratio = tip_radius(v_small) / tip_distance
assert abs(radius_ratio - 3) < 2e-3
line_width_small = 1 - 2 * v_small / np.pi
peak_small = 1 / abs(streamline(0.0, v_small))
law_small = (4 * line_width_small / (np.pi * tip_radius(v_small))) ** (1 / 3)
assert abs(peak_small / law_small - 1) < 2e-3


def rounded_peak(radius_over_width):
    """Exact peak over j0 for a streamline wall with the given tip radius."""
    v = brentq(lambda t: tip_radius(t) / (1 - 2 * t / np.pi) - radius_over_width,
               1e-4, 0.7)
    along = np.linspace(-3, 3, 6001)
    density = 1 / abs(streamline(along, v))
    assert abs(along[np.argmax(density)]) < 2e-3  # the tip carries the peak
    return density.max()


# ---- worked example: wide upper-level Cu line, rough typical values ----
width_nm, thickness_nm, j0_MA = 2000.0, 1000.0, 1.0
temperature = 378.0          # K
resistivity = 2.2e-8         # ohm m, Cu near the temperature of use
lattice_nm = 0.361           # fcc Cu, one conduction electron per atom
oxide_nm, oxide_k = 1000.0, 1.4      # oxide below the line, W/(m K)
liner_nm, liner_resistivity = 10.0, 2.0e-6   # barrier liner, ohm m
K_example = K_unit * j0_MA * width_nm ** (1 / 3)

q_limit = brentq(lambda q: (1 / q) / (K_unit * position(q) ** (-1 / 3)) - 1.05, 0.1, 0.99)
range_nm = position(q_limit) * width_nm

density_e = 4 / (lattice_nm * 1e-9) ** 3
fermi_speed = const.hbar * (3 * np.pi**2 * density_e) ** (1 / 3) / const.m_e
free_path_nm = 1e9 * const.m_e * fermi_speed / (density_e * const.e**2 * resistivity)
j0_SI = j0_MA * 1e10
line_heating = resistivity * j0_SI**2 * thickness_nm * oxide_nm * 1e-18 / oxide_k
drop = resistivity * j0_SI * width_nm * 1e-9
lorenz = np.pi**2 / 3 * (const.k / const.e) ** 2
bend_heating = drop**2 / (8 * lorenz * temperature)
liner_length_nm = liner_nm * resistivity / liner_resistivity
assert free_path_nm < range_nm  # a window for the corner law exists

print(f"Line width {width_nm:.0f} nm, thickness {thickness_nm:.0f} nm")
print(f"Mean current density j0 = {j0_MA:.2f} MA/cm2, T = {temperature:.0f} K")
print(f"Gate length {gate * width_nm:.0f} nm; leg length {LEG * width_nm:.0f} nm")
print("Mesh h (nm) | peak (MA/cm2) | gate mean (MA/cm2) | resistance (squares)")
for cells, p, g, s in zip(meshes, peaks, gate_means, squares):
    print(f"  {width_nm / cells:7.2f} | {p * j0_MA:.4f} | {g * j0_MA:.4f} | {s:.5f}")
print(f"Exact gate mean = {gate_exact * j0_MA:.4f} MA/cm2")
print(f"Exact resistance = {squares_exact:.5f} squares")
print(f"Exact bend contribution = {squares_exact - 2 * LEG:.5f} squares")
print("Peak growth exponents per halving:", " ".join(f"{g:.4f}" for g in growth))
print(f"Peak factor at last halving = {peaks[-1] / peaks[-2]:.4f}")
print(f"Ideal factor 2^(1/3) = {2 ** (1 / 3):.4f}")
print(f"Lifetime factor, j^-2 law, coarsest to finest = {(peaks[-1] / peaks[0])**-2:.3f}")
print(f"Largest local network-map difference = {100 * worst_local:.3f} percent")
print(f"Symmetric drive: growth exponent = {symmetric_growth:.4f}")
print(f"K/(j0 w^(1/3)) = {K_unit:.5f}")
print(f"K = {K_example:.3f} MA/cm2 nm^(1/3)")
for r_nm in (200.0, 100.0, 50.0):
    print(f"Corner law at r = {r_nm:.0f} nm: {K_example * r_nm ** (-1 / 3):.3f} MA/cm2")
print(f"Corner law within 5 percent on the wall up to r = {range_nm:.0f} nm")
print(f"Tip radius / tip distance, small-radius limit = {radius_ratio:.4f}")
for R_nm in (300.0, 150.0):
    exact_peak = rounded_peak(R_nm / width_nm) * j0_MA
    limit_peak = (4 * width_nm / (np.pi * R_nm)) ** (1 / 3) * j0_MA
    print(f"R = {R_nm:.0f} nm: peak {exact_peak:.3f}, small-R law {limit_peak:.3f} MA/cm2")
print(f"Cu resistivity (rough) = {resistivity * 1e8:.2f} microohm cm")
print(f"Cu lattice constant (rough) = {lattice_nm:.3f} nm")
print(f"Electron mean free path = {free_path_nm:.1f} nm")
print(f"Oxide: {oxide_nm:.0f} nm thick, {oxide_k:.1f} W/(m K) (rough)")
print(f"Line heating through oxide = {line_heating:.2f} K")
print(f"Resistivity change from it, rho ~ T: {100 * line_heating / temperature:.2f} percent")
print(f"Voltage along one line width = {drop * 1e3:.3f} mV")
print(f"Largest rise in a straight square with both ends held at fixed temperature = {bend_heating:.4f} K")
print(f"Liner: {liner_nm:.0f} nm, {liner_resistivity * 1e8:.0f} microohm cm (rough)")
print(f"Cu thickness of equal conductance = {liner_length_nm:.2f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Line width 2000 nm, thickness 1000 nm
Mean current density j0 = 1.00 MA/cm2, T = 378 K
Gate length 500 nm; leg length 4000 nm
Mesh h (nm) | peak (MA/cm2) | gate mean (MA/cm2) | resistance (squares)
   125.00 | 2.2250 | 1.5314 | 4.56729
    62.50 | 2.8000 | 1.5432 | 4.56209
    31.25 | 3.5262 | 1.5477 | 4.56006
    15.62 | 4.4419 | 1.5494 | 4.55925
Exact gate mean = 1.5505 MA/cm2
Exact resistance = 4.55873 squares
Exact bend contribution = 0.55873 squares
Peak growth exponents per halving: 0.3316 0.3327 0.3331
Peak factor at last halving = 1.2597
Ideal factor 2^(1/3) = 1.2599
Lifetime factor, j^-2 law, coarsest to finest = 0.251
Largest local network-map difference = 0.070 percent
Symmetric drive: growth exponent = -0.3343
K/(j0 w^(1/3)) = 0.75150
K = 9.468 MA/cm2 nm^(1/3)
Corner law at r = 200 nm: 1.619 MA/cm2
Corner law at r = 100 nm: 2.040 MA/cm2
Corner law at r = 50 nm: 2.570 MA/cm2
Corner law within 5 percent on the wall up to r = 394 nm
Tip radius / tip distance, small-radius limit = 3.0000
R = 300 nm: peak 2.111, small-R law 2.040 MA/cm2
R = 150 nm: peak 2.635, small-R law 2.570 MA/cm2
Cu resistivity (rough) = 2.20 microohm cm
Cu lattice constant (rough) = 0.361 nm
Electron mean free path = 29.9 nm
Oxide: 1000 nm thick, 1.4 W/(m K) (rough)
Line heating through oxide = 1.57 K
Resistivity change from it, rho ~ T: 0.42 percent
Voltage along one line width = 0.440 mV
Largest rise in a straight square with both ends held at fixed temperature = 0.0026 K
Liner: 10 nm, 200 microohm cm (rough)
Cu thickness of equal conductance = 0.11 nm
ALL CHECKS PASSED
```
